# Thermal stress in oxide scales on both faces of a metal sheet

## What symmetry and dimensions fix

A flat metal sheet of thickness \(h_m\) has an oxide of thickness \(h_{ox}\) on each face. The layers are bonded and free of stress at the oxidation temperature \(T_{hot}\). The temperature then changes uniformly by \(\Delta T=T_{end}-T_{hot}\), which is negative on cooling. I want the oxide stress far from the edges of the sheet, with tension counted positive.

Both materials are taken as isotropic and linear elastic, with small strains. If their expansion coefficients \(\alpha_m\) and \(\alpha_{ox}\) were equal, the whole sheet would change size freely and no stress would arise. The stress must therefore be proportional to the mismatch strain

\[
\varepsilon_0=(\alpha_m-\alpha_{ox})\,\Delta T .
\]

A strain has no dimension, so an elastic modulus must multiply it. Far from the edges the only lengths are \(h_{ox}\) and \(h_m\), and they can enter only through their ratio. Hence

\[
\sigma_{ox}=M_{ox}\,\varepsilon_0\;g ,
\]

where \(M_{ox}\) is an elastic modulus of the oxide and \(g\) is a pure number that depends on the thickness ratio and on ratios of elastic constants.

Mirror symmetry says more. Suppose the sheet bent with curvature \(\kappa\). Reflection in its midplane would turn \(\kappa\) into \(-\kappa\) but leave the materials, thicknesses and temperature unchanged. The linear elastic problem has one solution, so \(\kappa=-\kappa\), and \(\kappa=0\). Two equal oxides leave the sheet flat.

What remains is to identify the modulus and find \(g\).

## The simplest case: a very thick metal

Let the metal be so thick that the oxide cannot strain it. Take \(x\) and \(y\) in the plane of the sheet and \(z\) across it. The outer face is free, so \(\sigma_z=0\) there. Far from the edges nothing varies along \(x\) or \(y\), and equilibrium across the sheet reduces to \(d\sigma_z/dz=0\). Thus \(\sigma_z=0\) at every depth.

No direction in the plane is preferred, so \(\sigma_x=\sigma_y=\sigma\). Hooke's law with thermal expansion gives the total in-plane strain

\[
\varepsilon=\frac{\sigma_x-\nu\sigma_y-\nu\sigma_z}{E}+\alpha\Delta T
=\frac{(1-\nu)\sigma}{E}+\alpha\Delta T ,
\]

where \(E\) is Young's modulus and \(\nu\) is Poisson's ratio. Solving for the stress,

\[
\sigma=M(\varepsilon-\alpha\Delta T),\qquad M=\frac{E}{1-\nu}.
\]

This \(M\) is the biaxial modulus. It exceeds \(E\) when \(\nu>0\), because a pull along \(y\) shrinks the material along \(x\), and a larger stress is then needed for the same strain.

The thick metal takes its free strain, \(\varepsilon=\alpha_m\Delta T\), and the bonded oxide must follow:

\[
\sigma_{thick}=M_{ox}(\alpha_m\Delta T-\alpha_{ox}\Delta T)=M_{ox}\,\varepsilon_0 .
\]

So the modulus in the dimensional form is the biaxial one, and \(g=1\) for a very thick metal. If the metal expands more than the oxide, then \(\varepsilon_0<0\) on cooling. The metal shrinks more and puts the oxide in compression.

If \(\alpha\) varies with temperature, \(\alpha\Delta T\) stands for the integral of \(\alpha\) from \(T_{hot}\) to \(T_{end}\), and \(\alpha\) in the formulas is the mean over that interval. An elastic material keeps no memory of its path, so the moduli needed are those at \(T_{end}\).

## First generalization: the metal can give way

Now let \(h_m\) be finite. The sheet is flat and the layers are bonded, so they share one in-plane strain \(\varepsilon\), as yet unknown:

\[
\sigma_{ox}=M_{ox}(\varepsilon-\alpha_{ox}\Delta T),\qquad
\sigma_m=M_m(\varepsilon-\alpha_m\Delta T).
\]

Cut the sheet by a plane normal to its faces. No outside force acts, so the total force per unit width on the cut is zero:

\[
2h_{ox}\sigma_{ox}+h_m\sigma_m=0 .
\]

The 2 counts the two oxides. Here \(h_{ox}\) is the thickness on one face and \(h_m\) is the whole thickness of metal present after oxidation.

To remove \(\varepsilon\), divide each stress law by its modulus and subtract the second from the first:

\[
\frac{\sigma_{ox}}{M_{ox}}-\frac{\sigma_m}{M_m}
=(\alpha_m-\alpha_{ox})\Delta T=\varepsilon_0 .
\]

Force balance gives \(\sigma_m=-2h_{ox}\sigma_{ox}/h_m\). Inserting this turns the minus sign into a plus:

\[
\frac{\sigma_{ox}}{M_{ox}}+\frac{2h_{ox}\sigma_{ox}}{h_mM_m}=\varepsilon_0 .
\]

Multiplying by \(M_{ox}\) and collecting \(\sigma_{ox}\),

\[
\boxed{\;\sigma_{ox}=\frac{M_{ox}(\alpha_m-\alpha_{ox})\Delta T}{1+\rho},
\qquad \rho=\frac{2h_{ox}M_{ox}}{h_mM_m}\;}
\]

The unknown number is \(g=1/(1+\rho)\). The ratio \(\rho\) compares the in-plane stiffness of both oxides together with that of the metal.

**The same result from energy.** The elastic energy per unit volume of a layer is \(\tfrac12(\sigma_x e_x+\sigma_y e_y)=Me^2\), where \(e=\varepsilon-\alpha\Delta T\) is its elastic strain. Per unit area of sheet,

\[
U=2h_{ox}M_{ox}(\varepsilon-\alpha_{ox}\Delta T)^2+h_mM_m(\varepsilon-\alpha_m\Delta T)^2 .
\]

Setting \(dU/d\varepsilon=0\) and dividing by 2 gives \(2h_{ox}\sigma_{ox}+h_m\sigma_m=0\), which is force balance again. The common strain is the one that stores least energy.

## Limits of the flat sheet

**Thin oxide.** As \(\rho\to0\), the stress returns to \(\sigma_{thick}\). For any \(\rho\),

\[
\frac{\sigma_{thick}}{\sigma_{ox}}-1=\rho ,
\]

so \(\rho\) is the fraction by which the thick-substrate formula overestimates the size of the stress, relative to the finite-sheet value.

**Thick oxide.** The metal stress follows from force balance:

\[
\sigma_m=-\frac{2h_{ox}}{h_m}\,\frac{M_{ox}\varepsilon_0}{1+\rho}
=-M_m\varepsilon_0\,\frac{\rho}{1+\rho}.
\]

As \(\rho\to\infty\), this tends to \(-M_m\varepsilon_0=M_m(\alpha_{ox}-\alpha_m)\Delta T\). The oxide now dictates the strain and the metal takes up the whole mismatch, while \(\sigma_{ox}\) falls to zero as the oxide thickens.

**Exchange of roles.** In a flat sheet only the total stiffness of each material matters, so the metal stress must follow from the oxide stress by exchanging the two materials. That exchange turns \(\varepsilon_0\) into \(-\varepsilon_0\) and \(\rho\) into \(1/\rho\), which gives

\[
\sigma_m=\frac{-M_m\varepsilon_0}{1+1/\rho}=-M_m\varepsilon_0\frac{\rho}{1+\rho},
\]

in agreement with the line above.

## Numbers for an oxidised foil

The example is a FeCrAl foil with alumina scales. The material data are rough typical values.

- Alumina: \(E=380\) GPa, \(\nu=0.24\), \(\alpha_{ox}=8.5\times10^{-6}\) K\(^{-1}\).
- FeCrAl: \(E=210\) GPa, \(\nu=0.30\), \(\alpha_m=15.0\times10^{-6}\) K\(^{-1}\).
- Thicknesses: \(h_m=50\) µm and \(h_{ox}=2.0\) µm per face.
- Cooling from 1000 to 25 °C, so \(\Delta T=-975\) K.

The biaxial moduli are

\[
M_{ox}=\frac{380}{0.76}=500\ \text{GPa},\qquad M_m=\frac{210}{0.70}=300\ \text{GPa}.
\]

The mismatch strain is \(6.5\times10^{-6}\times(-975)=-0.634\,\%\), small enough for linear elasticity to hold within roughly 2 %; the stiffening of alumina under compression and the choice of reference length for \(\alpha\) can shift the last digit of the stresses below. The thick-substrate stress is \(500\times(-0.006338)=-3.17\) GPa. The stiffness ratio is

\[
\rho=\frac{2\times2.0\times500}{50\times300}=0.133 ,
\]

and therefore

\[
\sigma_{ox}=\frac{-3.169}{1.133}=-2.80\ \text{GPa},\qquad
\sigma_m=\frac{2\times2.0}{50}\times2.796=0.224\ \text{GPa}=224\ \text{MPa}.
\]

Since 1 GPa µm equals 1 kN/m, the two oxides together carry \(2\times2.0\times(-2.796)=-11.2\) kN/m and the metal carries \(+11.2\) kN/m. The forces are equal in size, but the metal spreads its share over 12.5 times the thickness.

The thick-substrate formula is 13 % too large here. To find where its excess is 5 %, set \(\rho=0.05\):

\[
h_{ox}=\frac{0.05\,h_mM_m}{2M_{ox}}=\frac{0.05\times50\times300}{2\times500}=0.75\ \text{µm per face}.
\]

For this foil and these moduli, a thicker scale needs the divisor if 5 % matters.

## Second generalization: oxide on one face

Mirror symmetry is now lost and the sheet can bend. Let the oxide be much thinner than the metal, and write \(F=-h_{ox}\sigma_{ox}\) for the force per width that it passes to the metal. \(F\) is positive, a pull on the metal, when the oxide is compressed.

This force acts at the face, \(z=h_m/2\), so it does two things. It stretches the metal by \(F/(M_mh_m)\). It also exerts a moment \(Fh_m/2\) per width about the midplane. A sheet that bends equally in both directions has bending stress \(M_m\kappa z\), and moment balance reads

\[
\int_{-h_m/2}^{h_m/2}M_m\kappa z^2\,dz=\frac{M_m\kappa h_m^3}{12}=\frac{Fh_m}{2}
\quad\Rightarrow\quad \kappa=\frac{6F}{M_mh_m^2}.
\]

The bending strain at the loaded face is \(\kappa h_m/2=3F/(M_mh_m)\). At the opposite face it has the reverse sign. The total strain caused by \(F\) is thus

\[
\frac{(1+3)F}{M_mh_m}=\frac{4F}{M_mh_m}\ \text{(loaded face)},\qquad
\frac{(1-3)F}{M_mh_m}=-\frac{2F}{M_mh_m}\ \text{(opposite face)}.
\]

The oxide follows the loaded face. With \(q=h_{ox}M_{ox}/(h_mM_m)\),

\[
\sigma_{ox}=M_{ox}\left(\varepsilon_0+\frac{4F}{M_mh_m}\right)=\sigma_{thick}-4q\,\sigma_{ox}
\quad\Rightarrow\quad
\sigma_{ox}=\frac{\sigma_{thick}}{1+4q}.
\]

This holds to first order in the oxide thickness, because the oxide's own bending stiffness and the offset of its middle from the metal face were dropped.

**Limit of equal faces.** Put the same oxide on both faces. Each face feels \(4F\) from its own oxide and \(-2F\) from the other, which leaves \(2F/(M_mh_m)\). The divisor becomes \(1+2q=1+\rho\), as before. The 2 in the flat-sheet formula is thus also \(4-2\): the second oxide cancels the bending caused by the first.

**Beyond first order.** For oxide of any thickness, write the strain as \(\varepsilon=\varepsilon_c+\kappa z\) in all layers. The two unknowns \(\varepsilon_c\) and \(\kappa\) follow from zero total force and zero total moment:

\[
\int\sigma\,dz=0,\qquad \int\sigma z\,dz=0 .
\]

I solved these two linear equations numerically. With 2.0 µm of alumina on one face of the foil, the mean oxide stress is \(-2.47\) GPa. The first-order formula has \(4q=0.267\) and gives \(-3.169/1.267=-2.50\) GPa, about 1 % larger in size. For this foil with 2.0 µm per oxidised face, and for a piece small enough to bend equally in both directions, bending relieves the single scale more than the second scale relieves the pair. A larger piece that curls into a cylinder gets this relief only across the curl; along the axis its oxide stress is about \(-2.84\) GPa.

**Slightly unequal faces.** The same equations with 1.9 µm on one face and 2.1 µm on the other give \(-2.84\) GPa in the thinner oxide and \(-2.75\) GPa in the thicker one. Each lies within 2 % of the equal-face value. The thicker oxide pushes harder, so its side becomes convex and it gains more relief.

The bending radius \(R\) is about 300 mm. A disc of radius \(a\) then has a deflection of about \(a^2/(2R)\), which reaches the metal thickness of 50 µm at \(a\approx5\) mm. The linear bending theory used here needs a deflection well below the sheet thickness, so this radius applies to pieces much smaller than that. An oxide on one face only bends the foil far more strongly, so the one-face result above is limited to still smaller pieces.

## Third generalization: a sheet with an edge

The one-dimensional argument cannot hold at a cut edge. The rim is free, so the stress normal to it must vanish there, in the oxide as well as in the metal. Shear stress near the rim builds up the forces found in the interior.

To see how wide this zone is, I solved the full elastic equations by finite elements. The model is a disc of 500 µm radius with the foil's layers, an axisymmetric state and a bare rim. Neither a common layer strain nor the biaxial modulus was put in.

At the centre the oxide stress is \(-2.796\) GPa, equal to the formula's value to the digits shown. The metal stress is 0.2239 GPa, against 0.2237 GPa from the formula. The thickness-averaged radial stress in the oxide differs from its central value by more than 5 % only within about 35 µm of the rim, and by more than 1 % within about 50 µm. The local stress in the metal differs from its central value by more than 5 % out to about 55 µm. For this foil the edge zone is thus of the order of the metal thickness.

**A case with a large correction.** With 12.5 µm of oxide per face and all else unchanged,

\[
\rho=\frac{2\times12.5\times500}{50\times300}=0.833,\qquad
\sigma_{ox}=\frac{-3.169}{1.833}=-1.73\ \text{GPa}.
\]

The disc calculation gives \(-1.726\) GPa at the centre and the formula \(-1.728\) GPa, a difference of about 0.1 %. Within linear elasticity, the divisor is therefore not restricted to small corrections. This case tests the formula only. A 50 µm foil with about 5 wt% aluminium holds enough of it for roughly 4 to 5 µm of alumina per face, so it cannot grow such a scale. A real metal might also yield, since force balance gives it a tension of 0.86 GPa.

## Fourth generalization: metal that creeps while hot

Force balance does not require the metal to be elastic. It ties the two stresses together whatever the metal does:

\[
\sigma_{ox}=-\frac{h_m}{2h_{ox}}\,\sigma_m .
\]

If the metal creeps until it carries no stress, the oxide carries none either. Suppose this goes on during cooling down to a temperature \(T_c\), after which the metal is elastic. At \(T_c\) the oxide has its free strain \(\alpha_{ox}(T_c-T_{hot})\), and the metal has made up the difference by a permanent strain

\[
\varepsilon_{creep}=(\alpha_{ox}-\alpha_m)(T_c-T_{hot}).
\]

This is positive here: the metal has been stretched. At the end of cooling, \(\varepsilon_{creep}\) adds to the free strain of the metal, and the effective mismatch is

\[
\varepsilon_0+\varepsilon_{creep}
=(\alpha_m-\alpha_{ox})\big[(T_{end}-T_{hot})-(T_c-T_{hot})\big]
=(\alpha_m-\alpha_{ox})(T_{end}-T_c).
\]

Only the cooling below \(T_c\) counts, and the divisor is unchanged.

**Limits.** With \(T_c=T_{hot}\) the elastic result returns. With \(T_c=T_{end}\) there is no stress at all.

For the foil, take \(T_c=700\) °C as an assumed value. The effective temperature change is \(-675\) K, and

\[
\sigma_{ox}=\frac{500\times6.5\times10^{-6}\times(-675)}{1.133}=-1.94\ \text{GPa},
\]

which is 31 % smaller in size than the elastic result. This keeps the expansion coefficients at their means over 25 to 1000 °C. The means over 25 to 700 °C are the proper ones, and since FeCrAl expands faster when hot their difference is smaller, roughly \(5.7\times10^{-6}\) K\(^{-1}\) with typical data. That gives about \(-1.7\) GPa, a reduction near 40 %. This exceeds the finite-thickness correction itself. In the purely elastic model the metal stress at 700 °C would already be 0.069 GPa with the constant data above, or about 0.08 GPa with typical temperature-dependent expansion and moduli, so the question is whether the alloy can hold such a stress at that heat for the time that cooling takes.

## The model beside a real foil

FeCrAl foils about 50 µm thick serve as carriers for exhaust catalysts, and they are protected by an alumina scale of the order of a micrometre. Such foils are corrugated and carry a catalyst coating, and the model leaves out both; a bend radius of 0.2 to 0.5 mm alone changes the oxide stress by less than 2 %. The example lies in that regime, though late in the foil's life: 2.0 µm per face takes 40 to 50 % of the aluminium of an alloy with about 5 wt%. The assumption most in doubt is elastic metal, since ferritic alloys of this kind are weak in creep near the oxidation temperature. Complete relaxation down to 700 °C would lower the stress by the 30 to 40 % found above; fast cooling leaves less time for creep and should bring the result nearer the elastic value. \(T_c\) is therefore not a material constant: it rises with the cooling rate, and 700 °C is a low value, suited to slow cooling of an alloy weak in creep.

The expansion data and the consumed metal matter less for these numbers, and the size of the growth stress rests on an assumed value. All percentages below are relative to the elastic result of \(-2.80\) GPa.

- **Growth stress.** Oxide may already be stressed at 1000 °C. A rough value of \(-0.3\) GPa, added with unchanged moduli, makes the final compression 11 % larger. The value is an assumption: \(-1\) GPa would add 36 %, as much as creep removes. These percentages hold only for a metal that stays elastic. By the force balance above, \(-0.3\) GPa in the oxide needs 24 MPa in the metal at 1000 °C and \(-1\) GPa needs 80 MPa. An alloy weak in creep cannot hold such stresses for long at that heat, so in a foil this thin most of the growth stress would be relieved.
- **Expansion data.** If \(\alpha_m-\alpha_{ox}\) were larger by \(0.5\times10^{-6}\) K\(^{-1}\), the stress would grow by 7.7 %.
- **Metal consumed.** If 50 µm was the thickness before oxidation, some metal has gone into the scales. With a rough volume ratio of 1.28 between alumina and the aluminium it contains, the remaining metal is \(50-2\times2.0/1.28=46.9\) µm. The stress falls by 0.8 %. The ratio 1.28 refers to pure aluminium. Aluminium dissolved in iron takes up less volume, which brings the fall nearer 0.6 %.

With errors of this size, the oxide stress deserves one or two digits: about \(-3\) GPa if the metal stays elastic and about \(-2\) GPa if it relaxes down to 700 °C. The formula also presumes an intact, bonded scale. A compressed oxide can buckle, crack or spall, and force balance alone does not say when.
